\section{Poisson summation and the error of uniform meshes}

The Fourier transform of a function $f$ of $D$ real variables is defined by
\begin{equation}
F(\mathbf k)=\int f(\mathbf x)\,e^{-i\mathbf k\cdot\mathbf x}\,d^Dx .
\end{equation}
We call $f$ \emph{admissible} if it is continuous and there are constants $C,\delta>0$ such that, in a fixed unit of length, $|f(\mathbf x)|\le C(1+|\mathbf x|)^{-D-\delta}$ and $|F(\mathbf k)|\le C(1+|\mathbf k|)^{-D-\delta}$. A Schwartz function (a smooth function that decreases, with all its derivatives, faster than any power) is admissible, because its transform is again a Schwartz function. Sums over $n$, $m$ or $l$ without limits run over all integers.

\subsection*{Problem 1. The summation formula}

Let $f$ be admissible on the line and let $h>0$. Express $\sum_n f(nh)$ through $F$, and find the error made when $h\sum_n f(nh)$ replaces the integral of $f$. Extend the formula to a lattice in $D$ dimensions.

\paragraph{Solution.}
The series $\Phi(x)=\sum_n f(x+nh)$ converges uniformly on bounded intervals, so $\Phi$ is continuous and has period $h$. Its Fourier coefficients may be integrated term by term, and the shifted intervals join to cover the line:
\begin{equation}
\frac1h\int_0^h\Phi(x)\,e^{-2\pi imx/h}\,dx
=\frac1h\sum_n\int_{nh}^{(n+1)h}f(x)\,e^{-2\pi imx/h}\,dx
=\frac1h\,F\!\left(\frac{2\pi m}{h}\right).
\end{equation}
By the bound on $F$ these coefficients are absolutely summable. The Fourier series therefore converges uniformly to a continuous function with the same coefficients as $\Phi$, and by the uniqueness theorem for Fourier series that function is $\Phi$:
\begin{equation}
\sum_n f(x+nh)=\frac1h\sum_m F\!\left(\frac{2\pi m}{h}\right)e^{2\pi imx/h}.
\end{equation}
At $x=0$ this is the Poisson summation formula,
\begin{equation}\label{eq:poisson}
\sum_n f(nh)=\frac1h\sum_m F\!\left(\frac{2\pi m}{h}\right).
\end{equation}
Since it holds for every Schwartz function, it is also the identity $\sum_n\delta(x-nh)=h^{-1}\sum_m e^{2\pi imx/h}$ between tempered distributions. The term $m=0$ contains $F(0)=\int f\,dx$, whence
\begin{equation}\label{eq:lineerror}
h\sum_n f(nh)-\int_{-\infty}^{\infty}f(x)\,dx=\sum_{m\ne0}F\!\left(\frac{2\pi m}{h}\right).
\end{equation}
The error of the mesh is the sum of the transform over the nonzero multiples of $2\pi/h$.

In $D$ dimensions let the lattice $\Lambda$ consist of the points $A\mathbf n$, where $A$ is an invertible matrix and $\mathbf n$ has integer components. Its cell volume is $V=|\det A|$. The dual lattice $\Lambda^*$ consists of the points $2\pi(A^{\mathsf T})^{-1}\mathbf m$ with integer $\mathbf m$, whose scalar products with all points of $\Lambda$ are multiples of $2\pi$. The function $\mathbf y\mapsto f(A\mathbf y)$ has the transform $V^{-1}F\big((A^{\mathsf T})^{-1}\mathbf k\big)$. Repeating the argument for this function, with the unit cube in place of the interval, gives
\begin{equation}\label{eq:lattice}
\sum_{\mathbf x\in\Lambda}f(\mathbf x)=\frac1V\sum_{\mathbf k\in\Lambda^*}F(\mathbf k).
\end{equation}

\subsection*{Problem 2. The Gaussian}

Apply Eq.~\eqref{eq:poisson} to $f(x)=e^{-\pi tx^2}$ with $t>0$. Deduce the relative error with which a mesh of spacing $h$ containing the origin integrates $e^{-x^2/\gamma^2}$, where $\gamma>0$.

\paragraph{Solution.}
The transform of the equation $f'=-2\pi txf$ is $ikF=-2\pi it\,F'$, so that $F'=-kF/(2\pi t)$. With the Gaussian integral $F(0)=t^{-1/2}$ this gives
\begin{equation}
F(k)=t^{-1/2}e^{-k^2/(4\pi t)} .
\end{equation}
Equation~\eqref{eq:poisson} with $h=1$ becomes the transformation law of the theta function,
\begin{equation}\label{eq:theta}
\sum_n e^{-\pi tn^2}=t^{-1/2}\sum_m e^{-\pi m^2/t}.
\end{equation}
The terms on the left fall faster when $t>1$, and those on the right when $t<1$. Now put $t=h^2/(\pi\gamma^2)$ and divide by $t^{-1/2}$. The integral of $e^{-x^2/\gamma^2}$ is $\gamma\sqrt\pi$, so the relative error is
\begin{equation}
\frac{h}{\gamma\sqrt\pi}\sum_n e^{-n^2h^2/\gamma^2}-1=2\sum_{m=1}^{\infty}e^{-\pi^2m^2\gamma^2/h^2}.
\end{equation}
It equals $1.03 \times 10^{-4}$ for $h=\gamma$ and $1.43 \times 10^{-17}$ for $h=\gamma/2$. Halving the spacing raises each exponential to the fourth power.

\subsection*{Problem 3. Periodic functions analytic in a strip}

Let $u$ have period $2\pi$, be analytic in the strip $|\operatorname{Im}x|<a$, and satisfy $|u|\le M$ there. For a real offset $x_0$ define the integral and its $N$-point trapezoidal sum by
\begin{equation}
I=\int_0^{2\pi}u(x)\,dx,\qquad
I_N=\frac{2\pi}{N}\sum_{n=0}^{N-1}u\!\left(x_0+\frac{2\pi n}{N}\right).
\end{equation}
Prove that
\begin{equation}\label{eq:strip}
|I_N-I|\le\frac{4\pi M}{e^{aN}-1},
\end{equation}
and show that no smaller constant can replace $4\pi$ for all $u$ and $N$.

\paragraph{Solution.}
The Fourier coefficients of $u$ are $c_l=(2\pi)^{-1}\int_0^{2\pi}u(x)e^{-ilx}\,dx$. For $l>0$, Cauchy's theorem lets us move the path to $\operatorname{Im}x=-a'$ with $0<a'<a$; the two vertical segments cancel by periodicity. On the new path $|e^{-ilx}|=e^{-la'}$, so $|c_l|\le Me^{-la'}$. For $l<0$ the path is moved upward instead. Letting $a'\to a$ gives
\begin{equation}\label{eq:coeff}
|c_l|\le Me^{-a|l|}.
\end{equation}
The series $u=\sum_l c_le^{ilx}$ thus converges absolutely on the real axis and can be inserted into $I_N$. The geometric sum $N^{-1}\sum_{n=0}^{N-1}e^{2\pi iln/N}$ is $1$ if $N$ divides $l$ and $0$ otherwise. Since $I=2\pi c_0$,
\begin{equation}\label{eq:alias}
I_N-I=2\pi\sum_{m\ne0}c_{mN}\,e^{imNx_0},
\end{equation}
which is the periodic form of Eq.~\eqref{eq:lineerror}. Inserting Eq.~\eqref{eq:coeff},
\begin{equation}
|I_N-I|\le4\pi M\sum_{m=1}^{\infty}e^{-maN}=\frac{4\pi M}{e^{aN}-1},
\end{equation}
whatever the offset.

To test the constant take $u=\cos Nx$ and $x_0=0$. Then $I=0$ and $I_N=2\pi$, and in the strip $|u|\le M=\cosh aN$. The ratio of the error to the bound is $(e^{aN}-1)/(2\cosh aN)$, which tends to $1$ as $N\to\infty$. A smaller constant would therefore be violated at large $N$.

\subsection*{Problem 4. A smeared band in one dimension}

Smearing replaces the step occupation of a level of energy $\varepsilon$ by a smooth function. Throughout we take the Fermi--Dirac form
\begin{equation}\label{eq:fd}
f_\sigma(\varepsilon)=\frac{1}{e^{w}+1},\qquad w=\frac{\varepsilon-\mu}{\sigma},
\end{equation}
with width $\sigma>0$ and a fixed real chemical potential $\mu$. A model chain has the band $\varepsilon(x)=-W\cos x$, where $W>0$ and $x$ is the wave number times the lattice period. Its filling is the mean $\bar u$ of $u(x)=f_\sigma(\varepsilon(x))$ over a period. Find a number of mesh points for which the mesh average $\bar u_N$ differs from $\bar u$ by at most $\eta$, for every $\mu$.

\paragraph{Solution.}
For real $x'$ and $y$,
\begin{equation}
\operatorname{Im}\varepsilon(x'+iy)=W\sin x'\,\sinh y .
\end{equation}
Choose the half-width
\begin{equation}
a=\operatorname{arsinh}\frac{\pi\sigma}{2W}.
\end{equation}
In the strip $|y|<a$ we then have $|\operatorname{Im}w|<\pi/2$, so $\operatorname{Re}e^w>0$ and $|e^w+1|>1$. Hence $u$ is analytic there and bounded by $M=1$, independently of $\mu$. Dividing Eq.~\eqref{eq:strip} by $2\pi$ gives
\begin{equation}
|\bar u_N-\bar u|\le\frac{2}{e^{aN}-1},
\end{equation}
and the right side is at most $\eta$ when
\begin{equation}
N\ge\frac1a\ln\!\left(1+\frac2\eta\right).
\end{equation}
As $\sigma/W\to0$, $a$ is asymptotic to $\pi\sigma/(2W)$, so this sufficient number grows as $1/\sigma$, while it depends logarithmically on the tolerance. For an assumed $W=3$~eV, with $\sigma=0.3$~eV and $\eta=0.0001$, a mesh of $64$ points suffices.

\subsection*{Problem 5. A mesh in the Brillouin zone}

Consider independent free electrons of mass $m_e$, with $\varepsilon(\mathbf k)=\hbar^2k^2/(2m_e)$, referred to a face-centred cubic lattice of cubic constant $a_{\mathrm c}$. The primitive vectors $\mathbf R_1,\mathbf R_2,\mathbf R_3$ are $a_{\mathrm c}/2$ times $(0,1,1)$, $(1,0,1)$ and $(1,1,0)$. Their length is $d=a_{\mathrm c}/\sqrt2$, and the cell volume is $\Omega=a_{\mathrm c}^3/4=d^3/\sqrt2$. Reciprocal vectors are defined by $\mathbf G_i\cdot\mathbf R_j=2\pi\delta_{ij}$, and the bands are $\varepsilon(\mathbf k+\mathbf G)$, one for each reciprocal lattice vector $\mathbf G$. Put $f(\mathbf k)=f_\sigma(\varepsilon(\mathbf k))$ with fixed $\mu>0$. The occupation summed over bands and both spins is
\begin{equation}
U(\mathbf k)=2\sum_{\mathbf G}f(\mathbf k+\mathbf G).
\end{equation}
Its mean over the zone is the number $Z$ of electrons per cell. Let $Z_N$ be its mean over the $N^3$ points $\mathbf k=\sum_i n_i\mathbf G_i/N$ with $0\le n_i<N$. Express $\Delta_N=Z_N-Z$ as a sum over the direct lattice.

\paragraph{Solution.}
The translates of the zone by all $\mathbf G$ fill reciprocal space, so $Z=\Omega\rho(0)$, where
\begin{equation}\label{eq:rho}
\rho(r)=2\int\frac{d^3k}{(2\pi)^3}\,f(\mathbf k)\,e^{-i\mathbf k\cdot\mathbf r}
=\frac{1}{\pi^2r}\int_0^\infty k\,f(k)\sin kr\,dk .
\end{equation}
The second form follows by integrating over angles, since $f$ is isotropic; at $r=0$ it is read as a limit.

The mesh points and their translates $\mathbf k+\mathbf G$ form a lattice with primitive vectors $\mathbf G_i/N$. Its cell volume is $V=(2\pi)^3/(\Omega N^3)$, and its dual consists of the vectors $N\mathbf R$, with $\mathbf R$ in the direct lattice. For $\sigma>0$ the function $f$ is a Schwartz function, so Eq.~\eqref{eq:lattice} applies, with the roles of position and wave vector exchanged:
\begin{equation}
Z_N=\frac{2}{N^3}\,\frac{\Omega N^3}{(2\pi)^3}\sum_{\mathbf R}F(N\mathbf R)
=\Omega\sum_{\mathbf R}\rho(N|\mathbf R|).
\end{equation}
The term $\mathbf R=0$ is $Z$, and therefore
\begin{equation}\label{eq:images}
\Delta_N=\Omega\sum_{\mathbf R\ne0}\rho(N|\mathbf R|).
\end{equation}
The sampling error is determined by the values of $\rho$ at distances $Nd$ and beyond.

\subsection*{Problem 6. The transform of the smeared Fermi sphere}

Evaluate $\rho(r)$ for $r>0$ by residues. Use the energy $E_d=\hbar^2/(2m_ed^2)$ and the dimensionless parameters $\nu=\mu/E_d$ and $\lambda=\sigma/E_d$.

\paragraph{Solution.}
Because $kf(k)$ is odd in $k$, Eq.~\eqref{eq:rho} can be written
\begin{equation}
\rho(r)=\frac{1}{2\pi^2ir}\int_{-\infty}^{\infty}k\,f(k)\,e^{ikr}\,dk .
\end{equation}
The poles of Eq.~\eqref{eq:fd} lie at $\varepsilon=\mu\pm i(2j+1)\pi\sigma$ with $j=0,1,2,\dots$, that is, at $(kd)^2=\nu\pm iy_j$ with $y_j=(2j+1)\pi\lambda$. Those in the upper half plane are $kd=\pm P_j+iQ_j$, where
\begin{equation}\label{eq:PQ}
P_j=\left[\frac{\sqrt{\nu^2+y_j^2}+\nu}{2}\right]^{1/2},\qquad
Q_j=\left[\frac{\sqrt{\nu^2+y_j^2}-\nu}{2}\right]^{1/2}.
\end{equation}
At a pole $e^w=-1$, and the derivative of $e^w+1$ with respect to $k$ is $-\hbar^2k/(m_e\sigma)$. The residue of the integrand is consequently $-(m_e\sigma/\hbar^2)e^{ikr}$.

Close the path with semicircles $|k|=K$ on which $|\varepsilon|$ lies midway between the moduli of successive poles in energy. The spacing of these moduli tends to $2\pi\sigma$, so $w$ keeps a fixed distance from the poles and $f$ is uniformly bounded on the arcs. Within an angle $\pi/8$ of the real axis, $\operatorname{Re}\varepsilon\ge|\varepsilon|/\sqrt2$, and $f$ falls as a Gaussian in $K$ while $|e^{ikr}|\le1$. On the rest of the arc $|e^{ikr}|\le e^{-Kr\sin(\pi/8)}$. Both parts vanish as $K\to\infty$.

The two poles with the same $j$ combine into a cosine. With $\xi=r/d$,
\begin{equation}
\rho(r)=-\frac{2m_e\sigma}{\pi\hbar^2r}\sum_{j=0}^{\infty}\cos(P_j\xi)\,e^{-Q_j\xi},
\end{equation}
or, after multiplication by $\Omega=d^3/\sqrt2$,
\begin{equation}\label{eq:poles}
\Omega\rho(\xi d)=-\frac{\lambda}{\sqrt2\,\pi\xi}\sum_{j=0}^{\infty}\cos(P_j\xi)\,e^{-Q_j\xi}.
\end{equation}
The $Q_j$ increase with $j$ and grow as $\sqrt j$, so the series converges and $Q_0$ sets the slowest decay. As $\sigma/\mu\to0$, $P_0\to\sqrt\nu$, and the relation $2P_0Q_0=\pi\lambda$ gives
\begin{equation}\label{eq:small}
Q_0\sim\frac{\pi\lambda}{2\sqrt\nu}=\frac{\pi\sigma d}{\hbar v},\qquad v=\sqrt{2\mu/m_e}.
\end{equation}

\subsection*{Problem 7. The rate of convergence}

(a) Find a bound on $|\Delta_N|$ that decreases monotonically with $N$, and the leading term of $\Delta_N$ at large $N$.

(b) Write $\mathbf k=\sum_i x_i\mathbf G_i/(2\pi)$ and let $g(x_1)$ be the mean of $U$ over $x_2$ and $x_3$. Apply Eq.~\eqref{eq:strip} to $g$, and identify the part of $\Delta_N$ that it bounds.

\paragraph{Solution.}
(a) The lattice vectors are $(a_{\mathrm c}/2)(l_1,l_2,l_3)$ with integers of even sum. They fall into shells $|\mathbf R|=d\sqrt s$, $s=1,2,\dots$, whose population $z_s$ is the number of integer solutions of $l_1^2+l_2^2+l_3^2=2s$. Counting gives
\begin{equation}
z_1,\dots,z_8=12,\ 6,\ 24,\ 12,\ 24,\ 8,\ 48,\ 6 .
\end{equation}
Each pair $l_1,l_2$ allows at most two values of $l_3$, so for every shell
\begin{equation}\label{eq:count}
z_s\le2\left(2\sqrt{2s}+1\right)^2 .
\end{equation}
Equations~\eqref{eq:images} and \eqref{eq:poles} combine into
\begin{equation}\label{eq:delta}
\Delta_N=-\frac{\lambda}{\sqrt2\,\pi N}\sum_{s=1}^{\infty}\frac{z_s}{\sqrt s}\sum_{j=0}^{\infty}\cos\!\left(P_jN\sqrt s\right)e^{-Q_jN\sqrt s}.
\end{equation}
Bounding each cosine by $1$ yields
\begin{equation}\label{eq:envelope}
|\Delta_N|\le B_N=\frac{\lambda}{\sqrt2\,\pi N}\sum_{s=1}^{\infty}\frac{z_s}{\sqrt s}\sum_{j=0}^{\infty}e^{-Q_jN\sqrt s}.
\end{equation}
The double series converges, by Eq.~\eqref{eq:count} and the inequality $Q_j\sqrt s\ge(Q_j+Q_0\sqrt s)/2$. Every term decreases with $N$, and so does $B_N$. All terms except that with $s=1$, $j=0$ have $Q_j\sqrt s>Q_0$. By dominated convergence their sum is $o(e^{-Q_0N}/N)$, so
\begin{equation}\label{eq:lead}
\Delta_N=L_N+o\!\left(\frac{e^{-Q_0N}}{N}\right),\qquad
L_N=-\frac{6\sqrt2\,\lambda}{\pi N}\cos(P_0N)\,e^{-Q_0N}.
\end{equation}

(b) Since $x_1=\mathbf k\cdot\mathbf R_1$ and $dx_1\,dx_2\,dx_3=\Omega\,d^3k$, unfolding the sum over $\mathbf G$ shows that the Fourier coefficients of $g$ are $c_l=\Omega\rho(|l|d)$. By Eq.~\eqref{eq:poles} the Fourier series of $g$ converges uniformly in $|\operatorname{Im}x_1|\le a$ for any $0<a<Q_0$, and it defines an analytic function inside that strip. There $|g|\le Z+2\sum_{l\ge1}|c_l|e^{al}$. Summing over $l$ with $\sum_{l\ge1}q^l/l=-\ln(1-q)$, valid for $0<q<1$, shows that we may take
\begin{equation}\label{eq:M}
M=Z-\frac{\sqrt2\,\lambda}{\pi}\sum_{j=0}^{\infty}\ln\!\left(1-e^{a-Q_j}\right).
\end{equation}
Equations~\eqref{eq:alias} and \eqref{eq:strip}, with $x_0=0$ and divided by $2\pi$, give for the $N$-point mean $\bar g_N$
\begin{equation}\label{eq:row}
\bar g_N-Z=2\sum_{m=1}^{\infty}\Omega\rho(mNd),\qquad
|\bar g_N-Z|\le\frac{2M}{e^{aN}-1}.
\end{equation}
This is the part of Eq.~\eqref{eq:images} that comes from the row of lattice vectors $m\mathbf R_1$. The twelve nearest neighbours lie on six such rows, which contribute equally. The exponent $Q_0$ of Eq.~\eqref{eq:lead} is thus also the half-width up to which the strip theorem has been established for $g$.

\subsection*{Problem 8. Smeared sampling in a model of aluminium}

Represent aluminium by the free-electron model of Problem~5, with an assumed lattice constant $a_{\mathrm c}=0.4$~nm and an assumed number $Z_0=3$ of conduction electrons per primitive cell. All results below belong to this model. Hold $\mu$ at the Fermi energy of the unsmeared gas.

(a) Find $P_0$ and $Q_0$ for $\sigma=0.3$~eV.

(b) Check Eq.~\eqref{eq:delta} against direct summation for $N=8$ and $\sigma=1$~eV.

(c) For $\sigma=0.3$~eV tabulate $\Delta_N$, $L_N$ and $B_N$, and evaluate Eq.~\eqref{eq:row} at $N=32$.

(d) Find the smallest $N$ with $B_N\le\eta=0.0001$ electrons per cell, for $\sigma=0.3$~eV and for $\sigma=0.1$~eV.

\paragraph{Solution.}
(a) The unsmeared gas fills a sphere of radius $k_F$ with $Z_0=\Omega k_F^3/(3\pi^2)$. Hence
\begin{equation}
\nu=(k_Fd)^2=\left(3\sqrt2\,\pi^2Z_0\right)^{2/3}=25.08.
\end{equation}
With $d=0.283$~nm we find $E_d=0.476$~eV and $\mu=11.9$~eV. The given width corresponds to $\lambda=0.630$, and Eq.~\eqref{eq:PQ} gives $P_0=5.012$ and $Q_0=0.1974$. The limiting form \eqref{eq:small} gives $0.1976$ for $Q_0$.

(b) The series \eqref{eq:delta} and \eqref{eq:envelope} are summed here over $s\le8$ and $j\le5$. When the omitted terms are bounded by dropping the cosines and using Eq.~\eqref{eq:count} for $s>8$, they amount to less than one percent of $B_N$ in each case reported.

For the direct sum, the points $\mathbf k+\mathbf G$ are $2\pi(l_1,l_2,l_3)/(Na_{\mathrm c})$ with the three integers all even or all odd. Adding their occupations for $N=8$ and $\sigma=1$~eV gives $Z_8=3.02937$. The radial integral $Z=(\Omega/\pi^2)\int_0^\infty k^2f\,dk$ gives $Z=3.02611$, which differs from $Z_0$ because $\mu$ is held fixed while the step is smeared. The difference $Z_8-Z$ is $0.00327$, and Eq.~\eqref{eq:delta} gives $0.00327$.

(c) For $\sigma=0.3$~eV the results, in electrons per cell, are as follows.
\begin{center}
\begin{tabular}{cccc}
\hline
$N$ & $\Delta_N$ & $L_N$ & $B_N$\\
\hline
20 & $-0.0014$ & $-0.0016$ & $0.0019$\\
24 & $-4.2 \times 10^{-4}$ & $-3.8 \times 10^{-4}$ & $6.8 \times 10^{-4}$\\
28 & $1.3 \times 10^{-4}$ & $1.2 \times 10^{-4}$ & $2.6 \times 10^{-4}$\\
32 & $9.2 \times 10^{-5}$ & $9.5 \times 10^{-5}$ & $1.0 \times 10^{-4}$\\
\hline
\end{tabular}
\end{center}
On the tabulated meshes the error has the sign of $L_N$, which changes with the factor $\cos(P_0N)$. The magnitude of the error is not monotonic: the cosine is close to zero at $N=21$, and $|\Delta_{22}|$ is more than twice $|\Delta_{21}|$. A small error on one mesh therefore does not bound the error on finer meshes, whereas $B_N$ does.

For the strip estimate at $N=32$ choose $a=Q_0-1/N=0.166$. Equation~\eqref{eq:M} gives $M=4.84$, and the bound in Eq.~\eqref{eq:row} is $0.048$. The series in the same equation gives $\bar g_N-Z=1.6 \times 10^{-5}$. The strip bound is satisfied, but for a single row it already exceeds $B_{32}$, which covers the whole lattice; we therefore use $B_N$ to choose the mesh.

(d) Solving $B_N=\eta$ and rounding up gives $N=32$ for $\sigma=0.3$~eV. For $\sigma=0.1$~eV the exponent falls to $Q_0=0.0659$, and the result is $N=69$. In both cases the inequality $B_N\le\eta$ survives the addition of the bound on the omitted terms. Since $B_N$ decreases, these meshes and all finer ones give the electron number of the model, at fixed $\mu$ and $\sigma$, to within $0.0001$ per cell. Narrowing the smearing from $0.3$~eV to $0.1$~eV multiplies the number $N^3$ of $k$-points required by this criterion by $10$.